# Gap Shrinkage of GaAs from a Debye-Screened Electron-Hole Plasma

**Question.** Light creates $10^{17}$ electron-hole pairs per cubic centimetre in GaAs at 300 K. How far does their screening shrink the gap, with exchange among the carriers left out, and how does the shrinkage scale?

**Answer.** The static Debye estimate is about 12 meV, half from each band edge. It grows as the square root of the pair density and falls as the inverse square root of the carrier temperature. With finite carrier masses and dynamic screening, both dependences are weaker. The estimate refers to the energy to create a separated electron and hole, and not to an exciton line. It is the shift averaged over the thermal carriers in the classical limit; the shift at the band edge itself happens to lie close to it at this density but not in general.

## The screening length

Let $n$ be the density of electrons and also of holes, both free and thermalized, and write $\theta=k_BT$. The lattice screens with a constant relative permittivity $\epsilon_r$, so two elementary charges interact through

$$v(r)=\frac{C}{r},\qquad C=\frac{e^2}{4\pi\epsilon_0\epsilon_r},\qquad v_q=\frac{4\pi C}{q^2}.$$

In a weak electrostatic potential $\Phi$ the electron energy changes by $-e\Phi$ and the hole energy by $+e\Phi$. For Boltzmann carriers the densities become $n(1\pm e\Phi/\theta)$, with the upper sign for electrons. The induced charge density is therefore

$$\rho=e\,n\left(1-\frac{e\Phi}{\theta}\right)-e\,n\left(1+\frac{e\Phi}{\theta}\right)=-\frac{2ne^2}{\theta}\Phi .$$

Away from the test charge, Poisson's equation $\nabla^2\Phi=-\rho/(\epsilon_0\epsilon_r)$ becomes $\nabla^2\Phi=\kappa^2\Phi$. Since $e^2/(\epsilon_0\epsilon_r)=4\pi C$,

$$\kappa^2=\frac{2ne^2}{\epsilon_0\epsilon_r\theta}=\frac{8\pi Cn}{\theta}.$$

The screened interaction is $W(r)=Ce^{-\kappa r}/r$, or $4\pi C/(q^2+\kappa^2)$ in wavevector space. The part due to the plasma, taken at the position of the charge itself, is

$$\lim_{r\to0}\frac{C(e^{-\kappa r}-1)}{r}=-C\kappa .$$

## The factor of one half and the two band edges

A carrier going from $\mathbf k$ to $\mathbf k+\mathbf q$ has energy $x=E_{\mathbf k}-E_{\mathbf k+\mathbf q}$ to give away. Let $w(q,\nu)=1/\epsilon(q,\nu)-1$, where $\epsilon$ is the plasma's dielectric function and $\nu$ an energy, and let $B=-\mathrm{Im}\,w$, which is odd in $\nu$. By the fluctuation-dissipation theorem the plasma accepts energy $\nu$ with weight $v_qB(1+N)/\pi$, where $N(\nu)=1/(e^{\nu/\theta}-1)$. Second-order perturbation theory then gives a level shift

$$\Sigma=\int\!\frac{d^3q}{(2\pi)^3}\,v_q\,S,\qquad S=\mathrm P\!\!\int_{-\infty}^{\infty}\!\frac{d\nu}{\pi}\,\frac{B(q,\nu)\,[1+N(\nu)-f]}{x-\nu}.$$

Here $f$ is the occupation of the final state. An empty final state contributes $1+N$. A filled one instead blocks the reverse transition of its own electron, which would have energy $-x$ to give away. Losing that shift contributes $-B(1+N)/(-x-\nu)=B(1+N)/(x+\nu)$ to the integrand. Replacing $\nu$ by $-\nu$, with $B(-\nu)=-B(\nu)$ and $1+N(-\nu)=-N(\nu)$, turns this into $BN/(x-\nu)$, so a filled state contributes $N$. The sum $(1-f)(1+N)+fN$ is $1+N-f$. This is the GW correlation shift evaluated at the unshifted energy.

The static approximation sets $x=0$. Write $1+N=\tfrac12+\tfrac12\coth(\nu/2\theta)$. Because $B/\nu$ is even and $\coth$ is odd, the $\coth$ part integrates to zero. The dispersion relation $w(q,0)=-\int d\nu\,B/(\pi\nu)$ leaves

$$S=\left(\tfrac12-f\right)w(q,0),\qquad v_q\,w(q,0)=\frac{4\pi C}{q^2+\kappa^2}-\frac{4\pi C}{q^2}.$$

The integral of $v_qw(q,0)$ over all $\mathbf q$ is the induced potential at the origin, $-C\kappa$. The term with $\tfrac12$ is the Coulomb hole. It lowers an electron level in either band by $C\kappa/2$, so alone it would not change the gap. The term with $-f$ is the change of screened exchange.

- At the conduction edge $f\approx0$, and the shift is $-C\kappa/2$.
- At the valence edge the final states lie in a filled band, $f\approx1$, and the shift is $-C\kappa/2+C\kappa=+C\kappa/2$.

The upward valence shift is the Coulomb hole of a hole: removing an electron costs $C\kappa/2$ less. Thus "exchange excluded" can refer only to exchange among the photoexcited carriers; exchange with the filled valence band must stay. The gap shrinks by

$$\Delta=C\kappa=C^{3/2}\sqrt{\frac{8\pi n}{\theta}} .$$

The valence result takes unit overlap between states of the band, and a filled band ends at the Brillouin-zone boundary. Replacing the zone by a sphere of equal volume and radius $q_Z$ changes $C\kappa$ in the exchange term to

$$\frac{2C}{\pi}\int_0^{q_Z}\!\frac{\kappa^2\,dq}{q^2+\kappa^2}=\frac{2C\kappa}{\pi}\arctan\frac{q_Z}{\kappa}.$$

For GaAs this is 11.56 meV instead of 11.63 meV, a loss of 0.6%.

## The number

With $\epsilon_r=12.9$, $C=111.63$ meV nm. At 300 K, $\theta=25.85$ meV, and the density is $n=10^{-4}$ nm$^{-3}$. Hence

$$\kappa^2=\frac{8\pi(111.63)(10^{-4})}{25.85}\ \text{nm}^{-2}=0.01085\ \text{nm}^{-2},\qquad \kappa=0.1042\ \text{nm}^{-1}.$$

The screening length is 9.6 nm, and

$$\Delta=(111.63\ \text{meV nm})(0.1042\ \text{nm}^{-1})=11.6\ \text{meV},$$

or 5.8 meV per carrier.

Thermodynamics gives the same value by another road. The ring free energy per volume of the classical plasma is

$$F=\frac{\theta}{2}\int\!\frac{d^3q}{(2\pi)^3}\left[\ln\!\left(1+\frac{\kappa^2}{q^2}\right)-\frac{\kappa^2}{q^2}\right].$$

Differentiate with respect to $\kappa^2$ and use $d^3q=4\pi q^2dq$:

$$\frac{dF}{d\kappa^2}=\frac{\theta}{4\pi^2}\int_0^\infty\! q^2\left[\frac1{q^2+\kappa^2}-\frac1{q^2}\right]dq=-\frac{\theta}{4\pi^2}\,\kappa^2\,\frac{\pi}{2\kappa}=-\frac{\theta\kappa}{8\pi}.$$

Since $d\kappa^2/dn=8\pi C/\theta$, the free energy of adding one pair changes by $dF/dn=-C\kappa$. Numerical differentiation of $F$ gives $-11.63$ meV.

## How it scales

At fixed material parameters $\Delta\propto n^{1/2}T^{-1/2}$, and at fixed $n$ and $T$ it varies as $\epsilon_r^{-3/2}$. The masses have dropped out, because a classical static response depends on density and temperature alone. Carriers at 600 K, with density and permittivity held fixed, give $11.63/\sqrt2=8.2$ meV.

The square root fails when the carriers become degenerate. The response $n/\theta$ of each species is then replaced by $\partial n/\partial\mu$, where $\mu$ is its chemical potential. For a cold parabolic band $n\propto\mu^{3/2}$, so $\partial n/\partial\mu=3n/(2\mu)\propto n^{1/3}$. Hence $\kappa\propto n^{1/6}$, and the long-wavelength static Coulomb-hole term grows only as $n^{1/6}$. In that regime occupations are of order one, and the excluded exchange has to be restored.

In the example, with electron mass 0.067 and hole mass 0.50 in free-electron masses, the Boltzmann occupation at the conduction edge is 0.23. Fermi-Dirac screening lowers $\Delta$ to 11.4 meV, so degeneracy is still a small correction. At $10^{18}$ cm$^{-3}$ the same Boltzmann formula would give an occupation of 2.3, which is impossible. The electrons then violate the Boltzmann assumption behind the square-root law, while the heavier holes, at an occupation of about 0.11, still nearly satisfy it. The law therefore overestimates the screening there.

## Is static screening justified?

Static screening needs the plasma to respond faster than the carrier recoils. The plasma energy is 13.5 meV, while an electron initially at rest that takes up $q=\kappa$ has recoil energy 6.2 meV. The separation is poor, so the agreement with thermodynamics needs an explanation.

Take a carrier of mass $m$ and neglect $f$. With $E_q=\hbar^2q^2/2m$ and $u$ the velocity component along $\mathbf q$, $x=-E_q-\hbar qu$. Thermal motion makes $x$ Gaussian with mean $-E_q$ and variance $\hbar^2q^2\theta/m=2E_q\theta$:

$$P(x)\propto e^{-(x+E_q)^2/(4E_q\theta)}=e^{-x^2/(4E_q\theta)}\,e^{-x/(2\theta)}\,e^{-E_q/(4\theta)}.$$

In the classical limit $x$, $\nu$ and $E_q$ are small against $\theta$. Then $P\approx g(x)(1-x/2\theta)$, with $g$ even and normalized, and $1+N\approx\theta/\nu+\tfrac12$. The leading term, $Bg\,\theta/[\nu(x-\nu)]$, changes sign when both $x$ and $\nu$ do, and it averages to zero. The next terms combine:

$$\frac{Bg}{x-\nu}\left(\frac12-\frac{x}{2\nu}\right)=\frac{Bg}{x-\nu}\,\frac{\nu-x}{2\nu}=-\frac{Bg}{2\nu}.$$

Integration over $x$ and $\nu$ gives $\langle S\rangle=w(q,0)/2$, the static Coulomb hole. So $-C\kappa/2$ is the population-averaged shift of a classical carrier, even when its recoil is not slow. A carrier at the band edge may shift by a different amount.

For the finite masses of GaAs, $\epsilon$ is taken in the random-phase approximation with Boltzmann occupations $f_{\mathbf k}$:

$$\epsilon(q,\nu)=1-v_q\sum_{e,h}2\!\int\!\frac{d^3k}{(2\pi)^3}\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{\nu+E_{\mathbf k}-E_{\mathbf k+\mathbf q}+i0}.$$

Three results follow for the gap shrinkage, all without carrier exchange:

- Static screening at finite wavevector gives 10.2 meV. At $\nu=0$ and $E_q\gg\theta$, each of the two terms in the integral contributes $n/E_q$ in magnitude. The response is then $2n/E_q$, well below the Debye value $n/\theta$, so short wavelengths are screened less.
- Dynamic screening at $k=0$ gives 12.0 meV: 6.4 meV from the electron and 5.6 meV from the hole.
- Dynamic screening averaged over the thermal carriers gives 9.6 meV.

The closeness of 12.0 to 11.6 meV is partly a cancellation: finite-wavevector screening takes away 1.4 meV, and dynamics at the edge adds 1.8 meV. It does not persist at lower density: at $10^{16}$ cm$^{-3}$ the $k=0$ value is 5.2 meV against a static 3.7 meV, while the thermal average, 3.4 meV, stays near the static value. The $k=0$ levels are also not sharp. The same second-order expression has an imaginary part of about 9 meV for the electron and 11 meV for the hole, larger than the shifts themselves, so 12.0 meV locates a broad edge only roughly.

## What else is left out

Screened exchange among carriers of one species shifts a carrier at $k=0$ by

$$\Sigma_x=-\int\!\frac{d^3k}{(2\pi)^3}\,f_{\mathbf k}\,\frac{4\pi C}{k^2+\kappa^2}.$$

This is $-1.4$ meV for the electron and $-0.3$ meV for the hole, each counted as the energy of that carrier. Including it would increase the shrinkage by about 1.7 meV with this static screening, or about 1.9 meV if the exchange is screened dynamically at energy $x=-E_q$.

Linear screening is a weaker point. The ratio $C\kappa/\theta$ is 0.45, not very small. The number of carriers in a sphere of radius $1/\kappa$ is

$$\frac{4\pi}{3\kappa^3}\,2n=\frac{\theta}{3C\kappa}=0.74,$$

so a smooth screening cloud describes an average and not an individual surrounding. The nonlinear correction has not been calculated, and the spread of the values above is not an error bound.

The free-carrier assumption is also near an edge. The exciton radius is $a=\hbar^2/(\mu_rC)=11.6$ nm, with $\mu_r$ the reduced mass. An electron and a hole attracted by $-Ce^{-\kappa r}/r$ have an s-wave bound state if $\kappa a<1.19$. Here $\kappa a=1.20$, or 1.18 with Fermi-Dirac screening. The model cannot decide between no bound state and a barely bound one. Even the unscreened binding energy, $C/(2a)=4.8$ meV, is well below $\theta$.

## Setting the estimate beside real GaAs

The permittivity and masses are rough values typical of GaAs; its heavy and light hole bands have been replaced by one parabolic band. This replacement does not affect the classical static estimate, but it does affect the dynamic and exchange terms. The static permittivity was chosen because the plasma energy, 13.5 meV, lies below the optical-phonon energy of roughly 36 meV. The separation is less than a factor of three, so the lattice response is not fully static. Using the high-frequency value 10.9 throughout would give 15.0 meV, but this extreme overstates the sensitivity, because the classical result comes from the zero-frequency response, which sees the static permittivity. A one-phonon lattice permittivity running from 12.9 to 10.9 changes the thermally averaged shrinkage only from 9.59 to 9.61 meV; its effect on the $k=0$ value has not been calculated. Soon after excitation above the gap, real carriers can be hotter than the lattice; in the static estimate, heating them to 600 K reduces the shrinkage by 3.4 meV at fixed density. Where the density varies slowly over a screening length and the carriers stay nondegenerate, the static estimate follows the local $\sqrt n$. The actual shift need not do so. Near 300 K and $10^{17}$ cm$^{-3}$, the dynamic shrinkage at $k=0$ varies only about as $n^{0.33}T^{-0.15}$, so the square-root law should not be used to extrapolate a measured band-edge shift. The numerical output lists the material parameters used here.

## Numbers as computed

```
Pair density: 1.0e+17 cm^-3
Temperature: 300 K
Static relative permittivity (rough): 12.9
High-frequency relative permittivity (rough): 10.9
Electron mass (rough): 0.067 m0
Hole mass (rough): 0.50 m0
Lattice constant (rough): 0.565 nm
LO phonon energy (rough): 36 meV
Thermal energy kB T: 25.85 meV
Coulomb strength C: 111.63 meV nm
Inverse screening length kappa: 0.1042 nm^-1
Screening length: 9.60 nm
Static Coulomb-hole shift per carrier: -5.81 meV
Static gap shrinkage C*kappa: 11.63 meV
Gap shift from ring free energy: -11.63 meV
Conduction-edge shift: -5.81 meV
Filled-band exchange change: 11.56 meV
Valence-edge shift: 5.74 meV
Shrinkage with Fermi-Dirac kappa: 11.40 meV
Shrinkage with finite-q static screening: 10.22 meV
Dynamic k=0 electron shift: -6.38 meV
Dynamic k=0 hole shift: -5.63 meV
Dynamic k=0 gap shrinkage: 12.01 meV
Mesh and Matsubara change of k=0 shift: -0.00001 meV
Dynamic thermal-average electron shift: -4.59 meV
Dynamic thermal-average hole shift: -5.00 meV
Dynamic thermal-average shrinkage: 9.59 meV
Excluded electron exchange at k=0: -1.42 meV
Excluded hole exchange at k=0: -0.31 meV
Shrinkage with high-frequency permittivity: 14.97 meV
Shrinkage with carriers at 600 K: 8.22 meV
Plasma energy: 13.45 meV
Electron recoil energy at q=kappa: 6.17 meV
Boltzmann electron occupation at k=0: 0.230
Classical coupling C*kappa/(kB T): 0.450
Carriers in a Debye sphere: 0.74
Exciton Bohr radius: 11.55 nm
kappa times Bohr radius: 1.204
Same with Fermi-Dirac kappa: 1.180
Bound-state threshold of kappa times radius: 1.191
```
